Ideality Factor 2/3 of an Auger-Limited Silicon Diode

**1. An undoped base**

Take a slab of undoped silicon, the base of a diode, filled evenly with equal densities of electrons and holes, n = p. Let carriers be lost by Auger recombination alone. An electron and a hole recombine and hand their energy to a third carrier, so the rate per volume needs three carriers and grows as n³.

The applied voltage sets the product np, which grows as exp(qV/kT). Here q is the elementary charge, k is Boltzmann's constant and T is the temperature. Since n = p, each density is the square root of the product:

n ∝ exp(qV/2kT)

The recombination current therefore follows

J ∝ n³ ∝ exp(3qV/2kT)

A diode law is usually written J ∝ exp(qV/mkT), where m is the ideality factor. Comparing exponents gives 1/m = 3/2, so m = 2/3.

The recombining pair supplies the factor exp(qV/kT), which alone would give m = 1. The third carrier supplies a further exp(qV/2kT), and this makes the current steeper.

**2. Definitions and assumptions**

The ideality factor is defined locally, at fixed T, by

m = (q/kT) dV/d(ln J) = dv/d(ln J), with v = qV/kT

J is the recombination current density, positive for net recombination. In the dark it is the diode current. Under light, the photocurrent must be separated from it first.

Away from equilibrium, electrons and holes have separate quasi-Fermi levels, F_n and F_p. If both gases are nondegenerate, Boltzmann statistics hold:

n = N_c exp[(F_n − E_c)/kT]

p = N_v exp[(E_v − F_p)/kT]

N_c and N_v are the effective densities of states of the bands, with edges E_c and E_v. Multiply the two equations and let the voltage equal the splitting, qV = F_n − F_p:

np = n_i² e^v, with n_i² = N_c N_v exp[−(E_c − E_v)/kT]

The intrinsic density n_i is taken as independent of injection, so the gap is fixed. The densities are uniform through the base thickness W.

**3. The net Auger rate and the current**

Two processes occur. In one, the third carrier is an electron and the rate is C_n n²p. In the other it is a hole and the rate is C_p np². The coefficients are taken as constant.

Each process has an inverse, in which an energetic carrier creates a pair. For the electron process the inverse rate is proportional to n; call it a·n. In equilibrium, with densities n_0 and p_0, the two directions balance:

C_n n_0² p_0 = a n_0, so a = C_n n_0 p_0 = C_n n_i²

The net electron process is thus C_n n(np − n_i²). The hole process follows in the same way, and the sum is

R = (C_n n + C_p p)(np − n_i²)

In steady state every lost pair is replaced through the contacts, which moves one charge q around the circuit. Hence J = qWR.

At high injection the carriers far outnumber the net doping, so n = p = n_i e^{v/2}. For v ≫ 1, n_i² is negligible beside np. With C = C_n + C_p,

J = qWC n³ = qWC n_i³ e^{3v/2}

ln J = constant + 3v/2, so m = 2/3

**4. Any injection level**

Let N be the density of donors minus acceptors, all ionized. Neutrality requires n − p = N. Inserting p = n_i² e^v/n gives n² − Nn − n_i² e^v = 0, whose positive root is

n = N/2 + √(N²/4 + n_i² e^v)

The slope can be found without this root. N is fixed, so dn = dp and d(np) = (n + p) dn. Also d(np) = np dv, because np = n_i² e^v. Therefore

dn/dv = dp/dv = np/(n + p)

Now differentiate ln R. The factor np − n_i² contributes

np/(np − n_i²) = 1/(1 − e^{−v})

The factor C_n n + C_p p contributes

C np/[(n + p)(C_n n + C_p p)]

The denominator expands to C_n n² + C np + C_p p². Dividing top and bottom by np and writing x = n/p gives

1/m = 1/(1 − e^{−v}) + C/(C + C_n x + C_p/x)

For v ≫ 1 the first term is 1. At high injection x = 1, the second term is C/(2C) = 1/2, and m = 2/3. At low injection x is very large (n-type) or very small (p-type). The second term vanishes if both coefficients are nonzero, and m = 1: the majority density is then pinned by the doping, and only the minority density follows the voltage.

**5. How the limit is approached**

For n-type material near high injection, write x = 1 + r with r = N/p ≪ 1. To first order 1/x = 1 − r, so

C_n x + C_p/x ≈ C + (C_n − C_p) r

The second term in 1/m becomes

C/[2C + (C_n − C_p) r] ≈ 1/2 − (C_n − C_p) r/(4C)

Adding 1 and inverting gives

m ≈ (2/3)[1 + (C_n − C_p) r/(6C)]

For p-type material r is negative. If C_n > C_p, as in the example below, n-type material approaches 2/3 from above and p-type material from below.

In that case the p-type curve must have a local minimum, since m is near 1 at low injection with v ≫ 1. (As V → 0 the net rate vanishes in proportion to v, and m itself tends to zero.) For v ≫ 1, m is least where C_n x + C_p/x is least. Setting the derivative C_n − C_p/x² to zero gives x = √(C_p/C_n). The second derivative, 2C_p/x³, is positive, so this is a minimum. The sum there is 2√(C_n C_p), and

m_min = 1/[1 + C/(√C_n + √C_p)²]

If C_n = C_p the formula gives 2/3 at x = 1. A doped base only approaches this point as the voltage rises, so there is then no local minimum at finite voltage.

**6. Worked example**

Consider a thin, lightly doped silicon base at 300 K, where kT/q = 25.852 mV. The parameters are rough typical values:

n_i = 1.0×10¹⁰ cm⁻³, N = 1.0×10¹⁵ cm⁻³ (n-type)
C_n = 1.0×10⁻³⁰ cm⁶/s, C_p = 3.0×10⁻³¹ cm⁶/s
W = 80 µm, V = 0.83 V

The reduced voltage is v = 0.83/0.025852 = 32.106. The high-injection density is

n = 10¹⁰ × e^{16.053} = 9.37×10¹⁶ cm⁻³

This is 94 times the doping. Solving neutrality gives n = 9.42×10¹⁶ and p = 9.32×10¹⁶ cm⁻³. The Auger lifetime is 1/(Cn²) = 88 µs, and the high-injection current is

J = (1.602×10⁻¹⁹)(80×10⁻⁴)(1.3×10⁻³⁰)(9.37×10¹⁶)³ = 1.37 A/cm²

The doping correction to m uses r = 1.0×10¹⁵/9.32×10¹⁶ = 0.0107:

(2/3)(0.7/7.8)(0.0107) = 6.4×10⁻⁴

The predicted m is 0.6673, in agreement with the slope found by finite differences of the neutrality solution. Reducing the current tenfold lowers the voltage by 39.7 mV, as (2/3)(kT/q) ln 10 requires. A diode with m = 1 would need 59.5 mV.

The same model, with |N| held fixed, gives:

V (V) | m, n-type | m, p-type
0.45 | 0.995 | 0.985
0.60 | 0.747 | 0.652
0.70 | 0.675 | 0.660
0.83 | 0.667 | 0.666

The p-type minimum is 0.648 at 0.621 V, where n/p = 0.548 = √0.3, as derived.

The low-voltage entries belong to the Auger model. In the n-type base at low injection the Auger lifetime is 1/(C_n N²) = 1 s. A trap lifetime of 5 ms, a rough value for good material, would dominate there.

**7. When the density is not uniform**

Suppose both contacts lie on the face at depth 0, while the face at depth W is passive. No net current crosses the depth, so electrons and holes diffuse inward with equal flux Γ. Let E be the electric field and n′ the density gradient. With n = p,

Γ = −D_n n′ − μ_n nE

Γ = −D_p n′ + μ_p nE

Multiply the first equation by μ_p and the second by μ_n, then add. The field cancels. With the Einstein relation, μ = qD/kT for each carrier,

Γ = −D n′, D = 2D_n D_p/(D_n + D_p)

In steady state the flux falls at the rate at which pairs are lost, dΓ/dx = −Cn³ (x now being depth), so

D n″ = C n³

The voltage is set by the density n_0 at the injecting face. Define L² = D/(C n_0²).

For a thin base, let n_W be the density at the passive face, s the distance from that face, and a = C n_W² W²/D ≪ 1. The slope vanishes at s = 0, so

n ≈ n_W[1 + (a/2)(s/W)²], n_0 ≈ n_W(1 + a/2)

Integrating Cn³, with n³ ≈ n_W³[1 + (3a/2)(s/W)²], gives

J ≈ qWC n_W³(1 + a/2)

Since a ∝ n_W², da/d(ln n_W) = 2a. The logarithmic slopes of n_0 and J with respect to n_W are then 1 + a and 3 + a. Because v = 2 ln(n_0/n_i),

m ≈ 2(1 + a)/(3 + a) ≈ (2/3)(1 + 2a/3)

To this order a = W²/L². Rough mobilities of 800 and 300 cm²/Vs give D = 11.3 cm²/s and L = 314 µm, so W/L = 0.254. The formula then gives m ≈ 0.695. Numerical integration of the diffusion equation gives 0.693, with the density falling by 3.0 % across the base.

For a very thick base, multiply D n″ = Cn³ by n′ and integrate:

(D/2)(n′)² = C n⁴/4

The integration constant is negligible because deep inside n and n′ are both very small compared with their values at the injecting face. The density must still exceed the doping wherever most of the recombination occurs. The current is

J = qD|n′(0)| = q n_0² √(CD/2)

Now J ∝ n_0² ∝ e^v, and m = 1. Raising the voltage shortens the depth in which carriers survive, and this removes one power of n_0. The numerical solution at W/L = 47 gives m = 1.000. In the dark, with carriers supplied from one face, Auger recombination at high injection is therefore not sufficient for 2/3; the base must also be thin compared with L.

These corrections do not carry over to an illuminated base, where the generation profile also shapes the density. For example, let light create pairs evenly at a rate G per volume, with passive faces and no current drawn. Then Cn³ = G at every depth, the density is uniform, and m = 2/3 for any thickness, with J read as the recombination current qWG.

**8. Other recombination channels**

Let channel j carry current J_j ∝ n^{s_j} at high injection. Then d(ln J)/d(ln n) is the current-weighted mean of the powers s_j. Since d(ln n)/dv = 1/2,

2/m = Σ s_j J_j / Σ J_j

The power is 3 for Auger recombination. It is 2 for radiative recombination, which needs one pair, and 1 for traps with a constant lifetime. Recombination in doped surface layers follows J_0 e^v = J_0(n/n_i)², again power 2.

Rough values are J_0 = 2 fA/cm², a radiative coefficient of 5×10⁻¹⁵ cm³/s and a trap lifetime of 5 ms. Relative to the Auger current, the surface, radiative and trap currents are 12.8 %, 4.1 % and 1.8 %. The mean power is

(3 + 2×0.128 + 2×0.041 + 0.018)/(1 + 0.128 + 0.041 + 0.018) = 2.83

This gives m = 0.707. Separately, if C itself falls as n^{−0.1}, a rough allowance for its density dependence, the Auger power is 2.9 and m = 2/2.9 = 0.690.

**9. Changes in the voltage law**

The relation v = 2 ln(n/n_i) can also fail. If J still grows as n³, then m = (1/3) dv/d(ln n).

*Degeneracy.* Let η be the quasi-Fermi level measured from its band edge into the band, in units of kT. Let u be the carrier density divided by the effective density of states, taken equal for both bands. The Fermi function at energy ε (also in kT) expands as e^{η−ε} − e^{2(η−ε)} + …. Integrated over a parabolic band, the second term acquires a factor 2^{−3/2}:

u ≈ e^η − e^{2η}/√8, so η ≈ ln u + u/√8

Both carriers contribute equally, and m ≈ (2/3)(1 + u/√8). With 3×10¹⁹ cm⁻³ for each band, u = 0.0031 and m rises only to 0.6674. At u = 1, full Fermi–Dirac statistics give 0.896 if the cubic rate law is retained.

*Gap narrowing.* A potential φ changes the densities by δn = nqφ/kT and δp = −pqφ/kT when qφ ≪ kT. Poisson's equation then gives

∇²φ = κ²φ, κ² = q²(n + p)/(εkT)

with ε the permittivity. Around a charge Q the potential is Q e^{−κr}/(4πεr). Subtracting the bare potential and letting r → 0 leaves −Qκ/(4πε), the effect of the screening cloud.

Now charge all carriers together, from zero to a fraction λ of their final charge. Both Q and κ scale with λ. The work done at constant temperature is the change in free energy, which per carrier is

−[q²κ/(4πε)] ∫₀¹ λ² dλ = −q²κ/(12πε)

The free-energy density is this times n + p, and it varies as (n + p)^{3/2}. Adding one carrier therefore changes the free energy by 3/2 times the free energy per carrier, −q²κ/(8πε). This is the shift of that carrier's quasi-Fermi level at fixed density. For a pair the splitting falls by

Δ = q²κ/(4πε)

Because Δ ∝ √n, dΔ/d(ln n) = Δ/2 and

m = [2 − Δ/(2kT)]/3

In the example Δ = 13.0 meV, which gives m = (2 − 0.252)/3 = 0.583. This is the largest single shift found with the example's parameters, and it is only an estimate of size. The screening length is 9.4 nm, and a sphere of that radius holds about 0.7 carriers, whereas the theory assumes many. Quantum corrections are also left out.

*Resistance.* Suppose the current also had to cross a base path of length W at uniform density. The ohmic drop, JW/[qn(μ_n + μ_p)], would be 0.66 mV. It varies as J/n ∝ n², so it adds 2×0.664/(3×25.852) = 0.017 to m. This is the ohmic part only. With contacts on opposite faces, density gradients would change the voltage further.

*Heating.* With n_i² ∝ T³ exp(−E_0/kT) and n held fixed, differentiating V = (2kT/q) ln(n/n_i) gives

dV/dT = (V − E_0/q − 3kT/q)/T

For a rough extrapolated gap E_0 = 1.2 eV this is −1.49 mV/K. If the diode warms by 1 K while the current rises tenfold, the apparent m falls by 1.49/59.5 = 0.025.

**10. The model beside a real device**

The example can be compared with a silicon solar cell under concentrated sunlight. Its recombination current is some tens of times the roughly 40 mA/cm² of a silicon cell in ordinary sunlight, and its voltage is well above the roughly 0.7 V of such a cell.

The slope is sensitive to J_0. The value used here, 2 fA/cm², describes extremely well passivated surfaces and contacts. With J_0 ten times larger and the density held fixed, the surface current would be 1.28 times the Auger current. With these two channels alone, m = 2(1 + 1.28)/(3 + 2×1.28) = 0.82. Surface recombination can thus move a real cell far from the Auger limit.

Including the three extra channels, density-dependent C, resistance, degeneracy and gap narrowing together in a uniform base gives m = 0.653. This is close to 2/3 because narrowing lowers m while the other six effects raise it. Nonuniform density and heating are not included. A measured slope near 2/3 is therefore not, by itself, proof that bulk Auger recombination is the sole limit. The numerical output lists the separate contributions.

Numbers as computed

```
T = 300 K, kT/q = 25.852 mV
ni = 1.0e+10 cm^-3, N = 1.0e+15 cm^-3
Cn = 1.0e-30, Cp = 3.0e-31, C = 1.3e-30 cm^6/s
W = 80 um, V = 0.83 V, v = 32.106
n = 9.419e+16, p = 9.319e+16 cm^-3
high-injection density ni exp(v/2) = 9.369e+16 cm^-3
Auger lifetime = 87.6 us
J, neutrality solved = 1.3743 A/cm^2
J, high-injection law = 1.3703 A/cm^2
m, undoped base = 0.666667
m, n-type example = 0.667310
first-order doping correction to m = 6.42e-04
voltage at J/10 = 0.7903 V
step per decade: computed = 39.74 mV
step per decade: m=2/3 39.68 mV, m=1 59.53 mV
V (V), p (cm^-3) n-type, m n-type, m p-type:
  0.45  3.61e+12  0.9954  0.9849
  0.55  1.51e+14  0.8734  0.7410
  0.60  7.05e+14  0.7472  0.6523
  0.65  2.43e+15  0.6923  0.6516
  0.70  7.10e+15  0.6753  0.6596
  0.75  1.94e+16  0.6698  0.6638
  0.83  9.32e+16  0.6673  0.6660
p-type minimum m = 0.6482 at 0.621 V
n/p at this minimum = 0.548
mobilities n, p = 800, 300 cm^2/Vs
ambipolar D = 11.28 cm^2/s, L = 314 um
W/L = 0.254, density drop = 3.00 %
m with nonuniform density = 0.6929
thick base: W/L = 47.1, m = 1.0000
band densities = 3.0e+19 cm^-3
m at n = band density = 0.8961
surface J0 = 2.0 fA/cm^2
radiative B = 5.0e-15 cm^3/s
trap lifetime = 5.0 ms
density power of C = -0.1
surface/Auger current = 12.81 %
radiative/Auger current = 4.11 %
trap/Auger current = 1.75 %
relative permittivity = 11.7
screening length = 9.44 nm
classical gap narrowing = 13.03 meV
resistive drop = 0.664 mV
m with one neglected effect, at fixed density:
  surfaces: 0.6929
  radiative: 0.6755
  traps: 0.6744
  density-dependent C: 0.6897
  resistance: 0.6838
  degeneracy: 0.6674
  narrowing: 0.5827
m, surfaces + radiative + traps = 0.7072
m, all seven effects, uniform base = 0.6528
zero-T extrapolated gap = 1.20 eV
dV/dT at fixed density = -1.492 mV/K
m shift per K of heating per decade = -0.0251
```
